# Why Dephasing Broadens a Trap Resonance but Preserves Its Large-Bias Current

An electron crosses a thin oxide by tunnelling from the left electrode onto a trap and from there into the right electrode. If the trap level is quiet, transmission is a sharp resonance. If the surroundings shake the level, the electron loses its phase memory and the resonance becomes lower and wider. If the level is aligned with the Fermi levels, the conductance at small bias and low temperature falls. At large bias, with the level well inside the bias window, the current hardly notices. What has the lost peak height been exchanged for?

## The trap as a scatterer

Take one non-degenerate level at energy $\varepsilon$ and independent electrons of one spin. The electrodes $L$ and $R$ give the level energy widths $\Gamma_L$ and $\Gamma_R$, so an electron on the trap leaves at rates $\Gamma_L/\hbar$ and $\Gamma_R/\hbar$. These widths are taken independent of energy. Dephasing is represented by a third, fictitious terminal $\phi$ of width $\Gamma_\phi$, which absorbs electrons and returns them without phase memory. Write

$$
\Gamma_0=\Gamma_L+\Gamma_R,\qquad \Gamma=\Gamma_0+\Gamma_\phi,\qquad
G(E)=\frac{1}{E-\varepsilon+i\Gamma/2}.
$$

Let a wave of energy $E$ and amplitude $s$ arrive from terminal $a$, with $|s|^2$ electrons per unit time. The trap amplitude $\psi$ decays and is driven:

$$
i\hbar\dot\psi=(\varepsilon-i\Gamma/2)\psi+\sqrt{\hbar\Gamma_a}\,s .
$$

In the steady state $i\hbar\dot\psi=E\psi$, so $\psi=\sqrt{\hbar\Gamma_a}\,G s$. The wave emitted into terminal $b$ is $-i\sqrt{\Gamma_b/\hbar}\,\psi$, and in terminal $a$ it adds to the directly reflected wave. Hence

$$
S_{ba}=\delta_{ba}-i\sqrt{\Gamma_a\Gamma_b}\,G,\qquad
T_{ba}=\Gamma_a\Gamma_b|G|^2\quad(b\ne a).
$$

Probability is conserved. Since $\mathrm{Im}\,G=-(\Gamma/2)|G|^2$, the reflection probability is

$$
|1-i\Gamma_aG|^2=1+2\Gamma_a\,\mathrm{Im}\,G+\Gamma_a^2|G|^2
=1-\Gamma_a(\Gamma-\Gamma_a)|G|^2,
$$

and the other two terminals receive $\Gamma_a(\Gamma-\Gamma_a)|G|^2$.

## Returning the dephased electrons

Pure dephasing must neither remove electrons nor, in this version of the probe, change their energy. The probe current therefore vanishes at every energy. With occupations $f_L,f_R,f_\phi$,

$$
\Gamma_\phi|G|^2\left[\Gamma_L(f_\phi-f_L)+\Gamma_R(f_\phi-f_R)\right]=0
\quad\Rightarrow\quad
f_\phi=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\Gamma_0}.
$$

Subtracting $f_R$ gives $f_\phi-f_R=(\Gamma_L/\Gamma_0)(f_L-f_R)$.

Let $e>0$ and count $I$ as positive when electrons flow from $L$ to $R$. The right electrode receives electrons directly and through the probe:

$$
\begin{aligned}
I&=\frac{e}{h}\int dE\,|G|^2\left[\Gamma_L\Gamma_R(f_L-f_R)+\Gamma_\phi\Gamma_R(f_\phi-f_R)\right]\\
&=\frac{e}{h}\int dE\,\Gamma_L\Gamma_R|G|^2\left(1+\frac{\Gamma_\phi}{\Gamma_0}\right)(f_L-f_R).
\end{aligned}
$$

The bracket equals $\Gamma/\Gamma_0$, so the effective transmission is

$$
T_{\rm eff}(E)=\frac{\Gamma_L\Gamma_R}{\Gamma_0}A(E),\qquad
A(E)=\Gamma|G|^2=\frac{\Gamma}{(E-\varepsilon)^2+(\Gamma/2)^2}.
$$

At $E=\varepsilon$ we have $A=4/\Gamma$, and $A$ falls to half of this at $|E-\varepsilon|=\Gamma/2$. The peak is therefore $4\Gamma_L\Gamma_R/(\Gamma_0\Gamma)$ and the full width at half maximum is $\Gamma$. Dephasing lowers one by the factor by which it raises the other. With $x=2(E-\varepsilon)/\Gamma$,

$$
\int A\,dE=2\int_{-\infty}^{\infty}\frac{dx}{1+x^2}=2\pi .
$$

The area is fixed because the trap holds one state, however widely that state is spread in energy.

The direct part alone is $T_{RL}=(\Gamma_0/\Gamma)T_{\rm eff}$, and its area does shrink. The electrons that pass through the probe make up the difference.

## Why the probe stands for a shaken level

The same transmission follows without a probe. Let the level energy be $\varepsilon+\xi(t)$, where $\xi$ is Gaussian white noise with zero mean and $\langle\xi(t)\xi(t')\rangle=\hbar\Gamma_\phi\delta(t-t')$. For unit flux from $L$, write $\psi=c\,e^{-iEt/\hbar}$. Then

$$
\dot c=\frac{i}{\hbar}(E-\varepsilon-\xi)c-\frac{\Gamma_0}{2\hbar}c-i\sqrt{\frac{\Gamma_L}{\hbar}} .
$$

During $dt$ the noise multiplies $c$ by a random phase factor whose phase has variance $\Gamma_\phi dt/\hbar$. Its average is $e^{-\Gamma_\phi dt/2\hbar}$, and it is independent of the earlier $c$. The mean amplitude thus decays at $(\Gamma_0+\Gamma_\phi)/2\hbar$, and its steady value is $\langle c\rangle=\sqrt{\hbar\Gamma_L}\,G$, with the full $\Gamma$ in $G$.

The phase factor drops out of $|c|^2$, which decays through the electrodes alone:

$$
\frac{d\langle|c|^2\rangle}{dt}=-\frac{\Gamma_0}{\hbar}\langle|c|^2\rangle
-2\sqrt{\frac{\Gamma_L}{\hbar}}\,\mathrm{Im}\langle c\rangle .
$$

The last term equals $-2\Gamma_L\,\mathrm{Im}\,G=\Gamma_L\Gamma|G|^2$. In the steady state $\langle|c|^2\rangle=\hbar\Gamma_LA/\Gamma_0$, and the flux into $R$, $\Gamma_R\langle|c|^2\rangle/\hbar$, is again $T_{\rm eff}$. The noise may change the energy of the outgoing electron; $T_{\rm eff}$ counts exits into $R$ at all final energies. Near the centre of the line, white noise stands for shaking whose correlation time is short compared with $\hbar/\Gamma$. For the far tails that time must also be short compared with $\hbar/|E-\varepsilon|$. White noise gives and takes energy equally, which surroundings in equilibrium do only for quanta well below $kT$. A slowly wandering level also keeps the area of its averaged line, but the line is then in general not Lorentzian, and the product of peak and width need not stay fixed.

A direct simulation of the noisy level, with $\Gamma_L=3$ meV, $\Gamma_R=1$ meV and $\Gamma_\phi=4$ meV, gave transmissions 0.375, 0.239 and 0.115 at 0, 3 and 6 meV from resonance. The formula gives 0.375, 0.240 and 0.115.

## Large bias counts electrons

Now place the left Fermi level $\mu_L$ far above the trap and the right one, $\mu_R$, far below it, measured against both $\Gamma$ and $kT$. Then $f_L-f_R=1$ over nearly the whole line, and

$$
I_{\rm sat}=\frac{e}{h}\,\frac{\Gamma_L\Gamma_R}{\Gamma_0}\,2\pi
=\frac{e}{\hbar}\,\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}.
$$

The dephasing width has gone. To see why in terms of occupation, note that incoming electrons from terminal $a$ arrive at a rate $f_a\,dE/h$, and each unit of flux puts $\hbar\Gamma_a|G|^2$ electrons on the trap. The occupation is

$$
n=\int\frac{dE}{2\pi}|G|^2(\Gamma_Lf_L+\Gamma_Rf_R+\Gamma_\phi f_\phi)
=\int\frac{dE}{2\pi}A f_\phi ,
$$

because the bracket is $(\Gamma_0+\Gamma_\phi)f_\phi=\Gamma f_\phi$. Inserting $f_\phi-f_R$ into the current gives

$$
I=\frac{e}{\hbar}\Gamma_R(n-n_R),\qquad n_R=\int\frac{dE}{2\pi}A f_R .
$$

At large bias $n_R\to0$, and filling balances emptying: $\Gamma_L(1-n)=\Gamma_Rn$, so $n=\Gamma_L/\Gamma_0$. Neither rate asks for the phase of the electron. A small bias at low temperature samples the height of the line at one energy; a large bias counts the electrons passing through the whole line.

## An ordinary voltage probe

An ordinary voltage probe has a Fermi distribution and only its total current vanishes, so it can exchange energy with the electrons. Define $F_a=\int|G|^2f_a\,dE$. All transmissions contain the same $|G|^2$, so zero total current requires

$$
F_\phi=\frac{\Gamma_LF_L+\Gamma_RF_R}{\Gamma_0}.
$$

A suitable probe Fermi level exists, because $F_\phi$ rises continuously from zero to $\int|G|^2dE$ as that level is raised. The current is

$$
I=\frac{e}{h}\left[\Gamma_L\Gamma_R(F_L-F_R)+\Gamma_\phi\Gamma_R(F_\phi-F_R)\right],
$$

which is the earlier result after integration. For this one-level model both probes give the same mean current at any bias. The proof does not extend to current noise.

## Numbers for a thin oxide

Consider a 2 nm film with the trap 0.9 nm from $L$ and 1.1 nm from $R$. Choose $\Gamma_L=3$ meV and $\Gamma_R=1$ meV. Then

$$
\frac{\Gamma_L\Gamma_R}{\Gamma_0}=\frac{3\times1}{4}=0.75\ \text{meV},\qquad
I_{\rm sat}=182.6\ \text{nA}=1.826\times10^{-7}\ \text{A}.
$$

The trap is aligned with both Fermi levels at zero bias and follows a uniform field. At 0.6 V, $\mu_L$ lies $600\times0.9/2=270$ meV above it and $\mu_R$ lies 330 meV below. With electrode widths, bias and temperature (300 K) held fixed:

| $\Gamma_\phi$ (meV) | Peak | Width (meV) | Current (nA) |
|---:|---:|---:|---:|
| 0 | 0.750 | 4 | 182 |
| 4 | 0.375 | 8 | 181 |
| 20 | 0.125 | 24 | 178 |

The peak falls sixfold and the current by 2.2%. The small fall comes from the tails of the line outside the bias window. At zero temperature, integrating $A/2\pi$ over the window gives

$$
\frac{I}{I_{\rm sat}}=\frac1\pi\left[\arctan\frac{2(\mu_L-\varepsilon)}{\Gamma}+\arctan\frac{2(\varepsilon-\mu_R)}{\Gamma}\right].
$$

For large $y$, $\arctan y\simeq\pi/2-1/y$, so the missing fraction is

$$
\frac{\Gamma}{2\pi}\left(\frac{1}{\mu_L-\varepsilon}+\frac{1}{\varepsilon-\mu_R}\right)
=\frac{24}{2\pi}\left(\frac1{270}+\frac1{330}\right)=2.57\%
$$

for the widest line. The value computed at 300 K is 2.65%; the excess is due to the thermal smearing of the window edges. "Unchanged" is therefore a limit, approached more slowly as dephasing grows.

The losses with dephasing assume that the line stays Lorentzian out to the window edges, about 300 meV away. Real shaking may be too slow for that. For Gaussian noise of the same low-frequency strength, but with correlations that decay as $e^{-|t|/\tau_c}$ and $\hbar/\tau_c=100$ meV, the loss at $\Gamma_\phi=20$ meV is only about 0.55%, while the peak, 0.137, and the width, 23.8 meV, change little. This is classical noise imposed from outside. Since 100 meV is about $4kT$ at 300 K, surroundings in equilibrium would absorb such quanta far more readily than they supply them. In a sequential-rate estimate, an equilibrium bath at 300 K with the same low-frequency strength and cutoff loses about 1.2%, and about 5% if the cutoff is 300 meV. The white-noise loss is therefore not an upper bound.

Temperature also decides whether the lower peak can be seen at small bias. At 4.2 K the zero-bias conductance falls from 0.690 to 0.125 $e^2/h$ between $\Gamma_\phi=0$ and 20 meV. This assumes noise imposed from outside: surroundings in equilibrium at 4.2 K would not normally give electrons at the Fermi level so large a dephasing width. At 300 K, $kT=25.9$ meV, and it falls only from 0.044 to 0.036 $e^2/h$. When $kT\gg\Gamma$, the thermal weight $-\partial f/\partial E$ is nearly its central value $1/4kT$ across the line, so the conductance also measures the area:

$$
\frac{G_0}{e^2/h}\simeq\frac{1}{4kT}\,\frac{2\pi\Gamma_L\Gamma_R}{\Gamma_0}
=\frac{4.712}{4\times25.85}=0.046 .
$$

This estimate suits the narrow lines. For $\Gamma_\phi=20$ meV the full width, 24 meV, is close to $kT$, and the conductance is still well below it, at 0.036.

## When the electrode coupling varies across the line

If $\Gamma_L$ depends on energy, eliminating the energy-conserving probe leaves the factor $\Gamma_L(E)\Gamma_R/[\Gamma_L(E)+\Gamma_R]$ inside the integral. With the level shift that accompanies such a coupling included, the spectral area is still $2\pi$, but dephasing moves weight to energies with a different coupling.

As an example, let the left electrode have a Lorentzian band centred on the trap, with peak width $\Gamma_L=3$ meV and band half-width 5 meV, and include the level shift that such a band causes. With $\Gamma_R=1$ meV, the large-bias value of $I\hbar/e$ falls from 0.682 meV without dephasing to 0.357 meV at $\Gamma_\phi=20$ meV, a factor of 0.52. The broadened line now reaches energies at which the left electrode can hardly supply electrons. These values belong to the energy-conserving probe. The level shaken by white noise, which can change the electron's energy, gives 0.469 meV at the same $\Gamma_\phi$, so the two descriptions need not agree when the widths vary with energy. The large-bias current is thus insensitive to dephasing when both couplings hardly vary across the broadened line. If only the much larger coupling varies, the change can also be small, because the smaller coupling limits the current.

## How far this describes an oxide trap

The example describes no particular oxide. A trap depth of 2 eV, a tunnelling mass of 0.2 electron masses and an attempt energy of 1 eV, all rough, give widths of 2.9 and 0.8 meV from the decay factor $e^{-2\kappa x}$, where $\kappa$ is the decay constant of the wave function and $x$ the distance to the electrode. Traps farther from the electrodes couple exponentially more weakly. The dephasing widths are chosen, not derived. With the widths at the trap level held fixed, the energy dependence of tunnelling estimated from the same barrier changes the tabulated currents by less than 0.4%. The bias also tilts the barrier, which the table leaves out. In the same rough estimate the widths at 0.6 V become about 2.47 and 1.35 meV instead of 3 and 1 meV, and the currents rise by about 17%, almost equally for all three dephasing widths.

Lattice relaxation is a more serious omission. With a rough relaxation energy of 0.5 eV, a classical high-temperature (Marcus) estimate multiplies the saturated current by 0.12 with sharp Fermi edges, or 0.13 with edges smeared at 300 K, because much of the capture and emission no longer fits into the bias window. Coulomb repulsion matters too: two independent spins would carry 365 nA, while a trap whose repulsion keeps out a second electron (at this bias, about 0.4 eV or more) fills at $2\Gamma_L/\hbar$, empties at $\Gamma_R/\hbar$, and carries $(e/\hbar)\,2\Gamma_L\Gamma_R/(2\Gamma_L+\Gamma_R)=209$ nA. The field is 3 MV/cm, against an assumed breakdown field of 5 MV/cm; the real value depends on the oxide. With the Lorentzian tails of white noise, reducing the tail loss to 1% at $\Gamma_\phi=20$ meV would need about 1.5 V, or nearly 8 MV/cm, which is beyond the assumed breakdown field, though some oxides, such as SiO$_2$, can withstand more. The example shows what dephasing does by itself; it does not predict a device current. The numerical output gives the remaining estimates.

## Calculated quantities

```
Inputs: gL = 3.0 meV, gR = 1.0 meV, film 2.0 nm
Trap to L 0.9 nm, to R 1.1 nm
Bias 0.60 V, temperature 300 K, kT = 25.85 meV
Fermi levels from trap: L 270 meV, R -330 meV
Saturated current per spin: 182.56 nA = 1.826e-07 A
Dephasing width 0 meV:
  peak 0.7500, full width 4.00 meV, area 4.7124 meV
  current at 0.6 V: 181.75 nA, occupation 0.7486
  below saturation: 0.445 %, tail estimate 0.429 %
  zero-bias G/(e^2/h): 0.6900 at 4.2 K, 0.0437 at 300 K
Dephasing width 4 meV:
  peak 0.3750, full width 8.00 meV, area 4.7124 meV
  current at 0.6 V: 180.94 nA, occupation 0.7473
  below saturation: 0.886 %, tail estimate 0.857 %
  zero-bias G/(e^2/h): 0.3658 at 4.2 K, 0.0420 at 300 K
Dephasing width 20 meV:
  peak 0.1250, full width 24.00 meV, area 4.7124 meV
  current at 0.6 V: 177.72 nA, occupation 0.7420
  below saturation: 2.650 %, tail estimate 2.572 %
  zero-bias G/(e^2/h): 0.1246 at 4.2 K, 0.0361 at 300 K
Noisy level without probe, dephasing width 4 meV:
  E = 0 meV: simulated T 0.3747, formula T 0.3750
  E = 3 meV: simulated T 0.2389, formula T 0.2400
  E = 6 meV: simulated T 0.1152, formula T 0.1154
Largest relative difference of the two probes: 7.8e-15
Voltage-probe level (width 20 meV, 0.6 V): 34.98 meV
Narrow-band electrode, half-width 5 meV, large bias:
  I/(e/hbar): 0.6818 meV clean, 0.3571 meV dephased
  ratio dephased/clean (width 20 meV): 0.524
Rough sizes of neglected effects:
  inputs: depth 2.0 eV, mass 0.2 m_e, attempt 1.0 eV
  zero-field tunnelling widths: L 2.93 meV, R 0.80 meV
  d ln(g)/dE: L 1.46 per eV, R 1.78 per eV
  current with sloped couplings, dephasing 0, 4, 20 meV: 182.03, 181.27, 178.23 nA
  two independent spins 365.1 nA, double filling blocked 208.6 nA
  Coulomb scale at 0.3 nm: 0.24 eV (eps 20), 1.20 eV (eps 4)
  lattice relaxation 0.5 eV: current times 0.118
  direct tunnelling per spin: 8.78e-03 nA/nm^2
  area where it equals the trap current: 2.08e+04 nm^2
  field 3.0 MV/cm, rough breakdown 5 MV/cm
  bias for 1 % tail loss at width 20 meV: 1.54 V, field 7.7 MV/cm
```
